# Which mask gives the brightest on-axis point, and why does the peak grow linearly with the mask radius?

**Question**

I am setting up a small inverse-lithography problem with a single objective: make the intensity at the on-axis image point as large as possible. The illumination is coherent, the lens is ideal, and the mask may have any real amplitude transmission between $-1$ and $1$ inside a disc of radius $R$.

I have read that the optimum is the sign of the point-spread function, and that the peak relative to the open field grows as $(64/\pi^2)\,\mathrm{NA}\,R/\lambda$. How is this derived? Is that an amplitude or an intensity? And how can it grow without limit when the mask is passive and the point-spread function integrates to 1? I would also like to see numbers for a HeCd laser at 442 nm, a numerical aperture of 0.40 and a radius of 20 µm on the image side.

**Answer**

The expression is the leading term of the peak **intensity** at large $R$; the amplitude grows as $\sqrt R$. The on-axis amplitude is a linear functional of the mask, so its maximum is the integral of the *modulus* of the point-spread function over the disc. That integral diverges with $R$, although the integral of the function itself tends to 1. The steps follow.

## 1. Premises and conventions

1. **Light.** The field is a monochromatic scalar amplitude $U$ of vacuum wavelength $\lambda$, and the intensity is $|U|^2$. The illumination is a single plane wave travelling along the axis.
2. **Coordinates.** Positions $\mathbf x$ on the mask are referred to the image plane, with the magnification and the image inversion absorbed. The radius $R$ and all ring radii are image-side lengths, and $r=|\mathbf x|$.
3. **Mask.** The mask is thin: it multiplies the incident amplitude by a real function $m(\mathbf x)$. For $r\le R$ any measurable function with $-1\le m\le 1$ is admissible, with no restriction on feature size. For $r>R$ the mask is opaque, $m=0$. A negative value means transmission with a phase shift of $\pi$.
4. **Lens.** The lens is a linear, shift-invariant filter, in focus and free of aberrations. Its pupil function $P(\mathbf f)$ is 1 for spatial frequencies $|\mathbf f|\le f_c=\mathrm{NA}/\lambda$ and 0 beyond, where $\mathrm{NA}$ is the image-side numerical aperture.
5. **Reference.** The open field is the image obtained with $m=1$ on the whole unbounded plane, under the same illumination.

With the Fourier convention

$$\hat m(\mathbf f)=\int m(\mathbf x)\,e^{-2\pi i\,\mathbf f\cdot\mathbf x}\,d^2x ,$$

and an incident wave of unit amplitude, these premises give the image amplitude

$$U(\mathbf x)=\int P(\mathbf f)\,\hat m(\mathbf f)\,e^{2\pi i\,\mathbf f\cdot\mathbf x}\,d^2f . \tag{1}$$

For the open field $\hat m$ is a delta function at $\mathbf f=0$, where $P=1$, so $U=1$ at every point. The on-axis intensity relative to the open field is therefore

$$G=|U(0)|^2 ,$$

and the task is to maximise $G$ over the admissible masks.

## 2. The on-axis amplitude as a weighted sum over the mask

By the convolution theorem, (1) is the convolution of $m$ with the amplitude point-spread function $h$, the inverse Fourier transform of $P$. To evaluate $h$, I use three standard properties of the Bessel functions $J_0$ and $J_1$:

$$\int_0^{2\pi}e^{it\cos\varphi}\,d\varphi=2\pi J_0(t),\qquad \frac{d}{dt}\big[tJ_1(t)\big]=tJ_0(t),\qquad J_0'(t)=-J_1(t). \tag{2}$$

In polar coordinates in the pupil, the first property does the angular integral:

$$h(r)=\int_0^{f_c}f\,df\int_0^{2\pi}e^{2\pi i f r\cos\varphi}\,d\varphi=2\pi\int_0^{f_c}J_0(2\pi fr)\,f\,df .$$

Substitute $t=2\pi fr$ and write $\kappa=2\pi f_c=2\pi\,\mathrm{NA}/\lambda$. The second property then does the radial integral:

$$h(r)=\frac{1}{2\pi r^2}\int_0^{\kappa r}tJ_0(t)\,dt=\frac{\kappa\,J_1(\kappa r)}{2\pi r}. \tag{3}$$

This function is real and rotationally symmetric, and it has the sign of $J_1(\kappa r)$. The convolution, evaluated at the origin, reads

$$U(0)=\int_{r\le R}m(\mathbf x)\,h(r)\,d^2x . \tag{4}$$

Each element of the mask thus contributes to the on-axis amplitude with the weight $h$, which is positive in some places and negative in others.

Introduce the dimensionless radial coordinate and the dimensionless mask radius

$$v=\kappa r,\qquad X=\kappa R=\frac{2\pi\,\mathrm{NA}\,R}{\lambda}.$$

By (3), the weight of a thin annulus is

$$h(r)\,2\pi r\,dr=J_1(v)\,dv . \tag{5}$$

As a first application take the clear disc, $m=1$ for $r\le R$. The third property in (2) gives its on-axis amplitude:

$$S(X)=\int_0^XJ_1(v)\,dv=1-J_0(X). \tag{6}$$

Since $J_0(X)\to0$ for $X\to\infty$, this tends to the open-field value 1. It is in this sense, as a limit over growing discs, that $h$ integrates to 1.

## 3. The extremal mask

Let $s=\operatorname{sign}h$, so that $h=s\,|h|$. Inside the disc $h$ vanishes on at most finitely many circles. They have zero area, so the value given to $s$ on them does not affect any integral. Define

$$A=\int_{r\le R}|h(r)|\,d^2x .$$

Subtracting (4) gives, for any admissible mask,

$$A-U(0)=\int_{r\le R}|h|\,\big(1-m\,s\big)\,d^2x . \tag{7}$$

Because $|m|\le1$, the product $ms$ is at most 1 and the integrand is non-negative. Hence $U(0)\le A$. The mask $-m$ is admissible too, and the same argument applied to it gives $U(0)\ge-A$. Together these give $G\le A^2$.

The integral of a non-negative function vanishes when, and only when, the function vanishes almost everywhere. As $|h|>0$ almost everywhere, $U(0)=A$ requires $ms=1$, that is $m=s$. Likewise $U(0)=-A$ requires $m=-s$. Both masks are admissible, so the bound is attained. Up to an overall sign and changes on sets of zero area, the maximiser is unique:

$$\boxed{\,m_\star(\mathbf x)=\operatorname{sign}h(r)=\operatorname{sign}J_1(\kappa r),\qquad r\le R .\,} \tag{8}$$

With (5), the maximal amplitude and intensity are

$$A(X)=\int_0^X|J_1(v)|\,dv,\qquad G_{\max}=A(X)^2 . \tag{9}$$

The mask reverses the phase of every contribution that would arrive with a negative sign, so that all contributions add. Rotational symmetry was not imposed on $m$; the optimum inherits it from $h$. Grey levels were allowed, and the optimum uses none. The wavelength, aperture and radius enter (9) through the single combination $X$.

Allowing arbitrary phases does not raise the maximum. For complex $m$ with $|m|\le1$, the triangle inequality applied to (4) gives $|U(0)|\le\int|m|\,|h|\,d^2x\le A$, which is the value that the real mask (8) already reaches.

## 4. The rings, and the peak as a finite sum

Let $j_1<j_2<\dots$ be the positive zeros of $J_1$, and put $j_0=0$. The function $J_1$ is positive between $0$ and $j_1$. Its positive zeros are simple, because a solution of Bessel's equation that vanished together with its derivative at a point $v>0$ would vanish identically. The sign therefore alternates from one interval to the next, and (8) becomes

$$m_\star=(-1)^n\quad\text{for}\quad r_n<r<r_{n+1},\qquad r_n=\frac{j_n\,\lambda}{2\pi\,\mathrm{NA}}, \tag{10}$$

cut off at $r=R$. This is a central disc of phase 0, surrounded by fully transmitting rings whose phases alternate between $\pi$ and 0. The boundaries $r_n$ do not depend on $R$: enlarging the mask adds rings and leaves the inner ones in place.

Let $N$ be the number of positive zeros below $X$, so that the mask has $N+1$ zones. On each zone $|J_1|=(-1)^nJ_1$, and $-J_0$ is an antiderivative of $J_1$. Splitting (9) at the zeros gives

$$A=\sum_{n=0}^{N-1}(-1)^n\big[J_0(j_n)-J_0(j_{n+1})\big]+(-1)^N\big[J_0(j_N)-J_0(X)\big].$$

Each $J_0(j_n)$ with $1\le n\le N$ occurs twice, once from the zone inside the boundary and once from the zone outside it, both times with the factor $(-1)^n$. The centre contributes $J_0(0)=1$. Hence

$$A(X)=1+2\sum_{n=1}^{N}b_n-(-1)^NJ_0(X),\qquad b_n=(-1)^nJ_0(j_n). \tag{11}$$

The numbers $b_n$ are positive. Indeed, the second property in (2) gives $J_1'(j_n)=J_0(j_n)$ at a zero of $J_1$, and the slope of $J_1$ at its $n$-th positive zero has the sign $(-1)^n$. Equation (11) holds for every $R$ under the premises of section 1.

Equation (7) also gives the cost of a misplaced boundary. If the $n$-th boundary is moved by a small amount $\delta$ in $v$, then $1-ms=2$ on the strip that it sweeps, and there $|J_1|=b_n|v-j_n|$ to first order. The amplitude falls by $b_n\delta^2+O(|\delta|^3)$, so the peak is stationary with respect to each ring edge.

## 5. Growth at large radius

For large argument I use the standard asymptotic forms

$$J_1(v)=\sqrt{\frac{2}{\pi v}}\,\sin\!\Big(v-\frac\pi4\Big)+O(v^{-3/2}),\qquad J_0(v)=\sqrt{\frac{2}{\pi v}}\,\cos\!\Big(v-\frac\pi4\Big)+O(v^{-3/2}), \tag{12}$$

together with $j_n=(n+\tfrac14)\pi+O(1/n)$. By (10), the ring width tends to $\pi/\kappa=1/(2f_c)$. A pair of rings then has the period $1/f_c=\lambda/\mathrm{NA}$, so the radial frequency of the outer rings tends to the cut-off $f_c$ of the lens.

**Separating the mean.** The function $|\sin(v-\pi/4)|$ has period $\pi$ and mean value

$$\frac1\pi\int_0^\pi\sin t\,dt=\frac2\pi .$$

Write it as $2/\pi+p(v)$, where $p$ has period $\pi$ and zero mean. Define the remainder $d(v)$ by

$$|J_1(v)|=\frac2\pi\sqrt{\frac{2}{\pi v}}+\sqrt{\frac{2}{\pi v}}\;p(v)+d(v). \tag{13}$$

Each of the three terms is integrable at $v=0$, where it is bounded by a constant times $v^{-1/2}$. I integrate them in turn.

**The mean term** gives

$$\int_0^X\frac2\pi\sqrt{\frac{2}{\pi v}}\,dv=\frac4\pi\sqrt{\frac{2X}{\pi}}=\sqrt{\frac{32X}{\pi^3}} .$$

**The oscillating term** has a convergent integral. Since $p$ has zero mean, $Q(v)=\int_0^vp(t)\,dt$ is periodic and therefore bounded, say $|Q|\le Q_0$. Integration by parts gives

$$\int_X^\infty\frac{p(v)}{\sqrt v}\,dv=-\frac{Q(X)}{\sqrt X}+\frac12\int_X^\infty\frac{Q(v)}{v^{3/2}}\,dv ,$$

and the modulus of the right-hand side is at most $2Q_0/\sqrt X$. The integral of this term from $0$ to $X$ is thus a constant plus $O(X^{-1/2})$.

**The remainder** is the difference between the moduli of $J_1$ and of its leading asymptotic form. The inequality $\big||a|-|b|\big|\le|a-b|$ and (12) give $|d(v)|\le Kv^{-3/2}$ for $v\ge1$, with some constant $K$. Its integral beyond $X\ge1$ is at most $K\int_X^\infty v^{-3/2}\,dv$ in modulus, so this term also contributes a constant plus $O(X^{-1/2})$.

Adding the three parts, and calling the sum of the two constants $C$, we have

$$A(X)=\sqrt{\frac{32X}{\pi^3}}+C+O(X^{-1/2}). \tag{14}$$

Now square (14) and insert $X=2\pi\,\mathrm{NA}\,R/\lambda$:

$$\boxed{\,G_{\max}=G_{\rm lin}+2\sqrt{G_{\rm lin}}\;C+O(1),\qquad G_{\rm lin}=\frac{32X}{\pi^3}=\frac{64}{\pi^2}\,\frac{\mathrm{NA}\,R}{\lambda}.\,} \tag{15}$$

The ratio $G_{\max}/G_{\rm lin}$ tends to 1 as $\mathrm{NA}\,R/\lambda\to\infty$. This is the linear law, with the coefficient $64/\pi^2$ = 6.48. It is a statement about the value of $G_{\max}$, not about its local slope: by (9), $dG_{\max}/dX=2\,|J_1(X)|\,A(X)$, which drops to zero whenever the rim of the mask crosses a ring boundary.

**The constant.** By (14), $C$ is the limit of $A(X)-\sqrt{32X/\pi^3}$ along any sequence of radii that tends to infinity. Choose $X=j_M$ and use (11):

$$C=\lim_{M\to\infty}\left[1+2\sum_{n=1}^{M}b_n-b_M-\sqrt{\frac{32\,j_M}{\pi^3}}\;\right]. \tag{16}$$

The bracket equals -0.5844 for $M$ = 10 and -0.5843 for $M$ = 100; I use the latter value for $C$. Since $C$ is negative, the linear law overestimates the peak at large radius, by a fraction that decreases as $R^{-1/2}$.

**The same law by counting rings.** By (12), $b_n=\sqrt2/(\pi\sqrt n)+O(n^{-3/2})$. Ring $n$ therefore adds the amplitude $b_n+b_{n+1}$, whose leading term is $2\sqrt2/(\pi\sqrt n)$. The power of $n$ arises because the area of a ring grows as $n$ while the envelope of $h$ falls as $n^{-3/2}$. Summing over $N$ rings gives the leading amplitude $4\sqrt{2N}/\pi$ and the leading intensity $32N/\pi^2$. To leading order $N$ is the radius divided by the ring width, $\kappa R/\pi=X/\pi$, and inserting this reproduces $G_{\rm lin}$.

The clear disc sums the same ring amplitudes with alternating signs, and that series converges. The extremal mask sums their moduli, and that series diverges. This is how $S\to1$ and $A\to\infty$ hold together.

## 6. Two consequences

**The growth respects the power balance.** Parseval's theorem applied to (1), with $P$ equal to 0 or 1 and $|m|\le1$, gives

$$\int|U|^2\,d^2x=\int_{|\mathbf f|\le f_c}|\hat m|^2\,d^2f\le\int m^2\,d^2x\le\pi R^2 .$$

The image carries no more power than falls on the disc. The Cauchy–Schwarz inequality, applied to (1) at $\mathbf x=0$ over the pupil of area $\pi f_c^2$, turns this into a ceiling on the peak:

$$G\le\pi f_c^2\int_{|\mathbf f|\le f_c}|\hat m|^2\,d^2f\le\pi f_c^2\cdot\pi R^2=\frac{X^2}{4}. \tag{17}$$

The available power grows as $R^2$, while $G_{\max}$ grows as $R$. The fraction of the ceiling (17) that the extremal mask reaches has the leading term $128/(\pi^3X)$ and tends to zero.

**Without phase shifting the leading term is a quarter as large.** Restrict the mask to $0\le m\le1$. By (4), $U(0)$ is then largest when the zones with $h>0$ are open and the others opaque, and most negative for the complementary choice. The positive zones contribute $(A+S)/2$ and the negative zones $-(A-S)/2$, because the two contributions have the sum $S$ and the difference $A$. Since $|J_0|\le1$, (6) gives $S\ge0$, so the positive zones give the larger modulus:

$$G_{\rm bin}=\frac{(A+S)^2}{4}. \tag{18}$$

As $S$ is bounded, $G_{\rm bin}/G_{\max}\to1/4$, and the leading term of $G_{\rm bin}$ is $(16/\pi^2)\,\mathrm{NA}\,R/\lambda$.

## 7. Numbers for the HeCd system

Take $\lambda$ = 442 nm, $\mathrm{NA}$ = 0.40 and $R$ = 20 µm, in the scalar thin-mask model of section 1. Then $\mathrm{NA}\,R/\lambda$ = 18.10 and $X$ = 113.72.

This value of $X$ lies between the consecutive zeros 110.74 and 113.88 of $J_1$, and the number of positive zeros below it is $N$ = 35. The mask consists of the central disc and 35 rings, the last of which has phase $\pi$ and is cut short by the rim. By (10), the first three boundaries lie at 0.674 µm, 1.23 µm and 1.79 µm, and the last at 19.48 µm. The limiting ring width $\pi/\kappa$ is 552.5 nm.

The sum in (11) is $\sum b_n$ = 4.591, and $J_0(X)$ = 0.074. Since $N$ is odd, $J_0(X)$ enters with a plus sign, and the peak amplitude is $A$ = 10.26 times the open-field amplitude. The intensities are:

| Case | Formula | On-axis intensity relative to the open field |
|---|---|---|
| Clear disc | $S^2$, from (6) | 0.858 |
| Best mask with $0\le m\le1$ | $G_{\rm bin}$, from (18) | 31.3 |
| **Extremal phase-ring mask** | $A^2$, from (11) | **105.2** |

The linear law (15) gives $G_{\rm lin}$ = 117.4, which is 11.6 % above the value from the finite sum. Keeping the constant in (14) gives $(\sqrt{G_{\rm lin}}+C)^2$ = 105.0, which is 0.13 % below it. The ceiling (17) is 3233, and the extremal mask reaches 3.25 % of it. Under the stated premises, the brightest on-axis point that a mask of this radius can produce has 105 times the open-field intensity.